Why hybrid functionals change silicon-silica offsets but hardly their electrostatic lineup

A hole at the top of the silicon valence band meets a barrier at the oxide of a transistor gate. Its height is the valence offset. Two density functionals may predict clearly different offsets for the same atomic structure, yet find almost the same step in the electrostatic potential across the interface. This looks odd at first, since the potential seems to be what places one solid's levels relative to the other's.

The resolution is that a functional acts on the levels in two ways. It changes the electron density, and thereby the electrostatic potential. It also changes the exchange operator, which acts on each level directly. The second effect can be large while the first is small. A molecule containing one silicon-silica junction is small enough to follow both.

**The model and the bookkeeping**

The molecule is (H3Si)2HSi–O–Si(OH)3. On the left, a silicon atom has two silicon neighbours, with a hydrogen in place of a third. On the right, a silicon atom has four oxygen neighbours. The bridge angle is 144° and the Si–O and Si–Si bonds are 0.161 and 0.235 nm, all rough typical values. The Si–O–H angles are also set to 144°, to imitate the bridges of silica; in a free silanol group they would be smaller. The z axis points from silicon to oxide.

Two functionals are compared at this fixed geometry: semilocal PBE, and the hybrid PBE0, in which a quarter of PBE exchange is replaced by exact exchange. The basis is 6-31G*. All energies are electron energies, and δ means PBE0 minus PBE.

Let E be a valence edge and v the local electrostatic potential energy of an electron. Adding and subtracting v on each side gives the valence offset

ΔE = E_Si − E_ox = (E_Si − v_Si) − (E_ox − v_ox) + (v_Si − v_ox).

Call the first two brackets b_Si and b_ox, the edge terms. They can be computed in separate bulk materials. The last bracket is the lineup L, which needs the interface. Subtracting the two functionals gives

δΔE = δb_Si − δb_ox + δL.

For two solids this is an identity once v has been defined in the same way in each bulk and at the interface. Here trisilane, H2Si(SiH3)2, and Si(OH)4, cut from the same coordinates, stand in for the bulks. Their highest occupied levels serve as E. Because the fragments are finite, the decomposition is then an approximation, which can be compared with the joined molecule.

**What the lineup can feel**

The nuclei are the same in both calculations, so δv comes from the density change δn(r) alone. Equal densities therefore give equal lineups. For nearly equal densities we must ask which kind of difference matters.

Consider a layer with one junction per area A, and average the density change over the plane:

ν(z) = (1/A) ∫ δn dx dy.

Its charge density is −eν, so the electrostatic potential φ obeys φ″ = eν/ε0. An electron has energy v = −eφ, hence

δv″(z) = −(e²/ε0) ν(z).

With no external field, δv′ vanishes far to the left. One integration gives

δv′(z) = −(e²/ε0) ∫_{−∞}^{z} ν(z′) dz′.

Integrate again from far left to a point R beyond the layer. Charge at z′ contributes to the slope over the remaining distance R − z′, so

δv(right) − δv(left) = −(e²/ε0) ∫ (R − z′) ν(z′) dz′.

Both functionals hold the same number of electrons, so ∫ν dz′ = 0 and the term in R drops out:

δv(right) − δv(left) = e²M/(ε0A),  M = ∫ z δn d³r.

Electrons moved to the right make M positive and raise the electron energy on the right, as repulsion should. Between two crystals, ν and v are replaced by their averages over the lattice periods. Poisson's equation is linear, so it holds for these averages too, and the same integration applies once the averaged ν vanishes inside each bulk.

The lineup thus responds to the first moment of the density change, not to its total size. For a (111) silicon face with lattice constant 0.543 nm, A is 0.1277 nm². Since e/ε0 is 18.1 V nm, moving 0.01 electron per bond by 0.2 nm gives

18.1 × 0.01 × 0.2 / 0.1277 eV = 0.28 eV.

A very small charge transfer can therefore spoil the agreement, while a larger rearrangement that is balanced about each atom may leave it intact. Between crystals there is an exception: charge moving evenly towards or away from the nuclei shifts the average potential inside each solid. The averaged ν then has a first moment at the interface, unless the two shifts are equal.

Inside a molecule there is no flat bulk potential to read, so v is averaged over a ball of radius a. The average of 1/r from a unit charge at distance d from the centre equals, by the symmetry of the Coulomb law, the potential at d of a uniformly charged ball. Outside, that is 1/d. Inside, the field is s/a³ at radius s, and integrating inward from the surface gives

1/a + ∫_d^a (s/a³) ds = 1/a + (a² − d²)/(2a³) = (3a² − d²)/(2a³).

The radius is 0.22 nm. The balls are centred on the two SiH3 silicon nuclei, whose values are averaged, and on the silicon nucleus of the oxide side. A second convention takes v at these nuclei, without each nucleus's own potential.

**What the edges can feel**

At one and the same density, the kinetic, nuclear, Hartree and correlation terms of the two functionals agree. The one-electron operators differ by

δF = ¼ (X − v_x),

where X is the exact exchange operator and v_x the PBE exchange potential. In the PBE orbitals, with levels ε_p, first-order perturbation theory gives

δε_p = δF_pp.

So a level moves through its diagonal element (within a degenerate set, δF is first diagonalized there).

The diagonal also shows why occupied and empty levels are treated differently. For real orbitals, X_pp = −Σ_j (pj|jp), where j runs over occupied orbitals of the same spin and each Coulomb integral is positive. If p is occupied, the sum contains the large self-term (pp|pp); if p is empty, it does not. The local potential v_x makes no such distinction.

Now follow the density. To first order an occupied orbital i becomes

φ_i + Σ_{p≠i} φ_p δF_pi/(ε_i − ε_p).

With two electrons per orbital,

δn = 4 Σ_i Σ_{p≠i} φ_i φ_p δF_pi/(ε_i − ε_p).

The factor 4 is two electrons times two from squaring the orbital. Suppose p is another occupied orbital j. The pair then appears twice, with denominators ε_i − ε_j and ε_j − ε_i. As δF is symmetric, the two terms cancel. Only empty orbitals a remain:

M = 4 Σ_{i,a} z_ia δF_ia/(ε_i − ε_a).

Diagonal elements are absent. The statement survives at finite strength: if δF acts within the occupied space and within the empty space without connecting them, it may shift and mix levels inside each, but the occupied space stays the same. The density is then unchanged, provided no occupied level rises above an empty one.

A two-orbital bond shows both effects in closed form. Let the occupied level lie at 0 and the empty one at Δ. Let δF lower the first by p, raise the second by q, and couple them by w. The new separation before coupling is G = Δ + p + q. The lower eigenvalue is

−p − ½[√(G² + 4w²) − G] ≈ −p − w²/G,

and the mixing angle θ obeys tan 2θ = 2w/G. The occupied orbital becomes cos θ φ_o − sin θ φ_e, so two electrons have the moment change

M = 2[sin²θ (z_ee − z_oo) − sin 2θ z_oe] ≈ −4w z_oe/G.

If w = 0, the level moves by −p and the density does not move at all. If w is small, the density changes in proportion to w, but the extra level shift only as w². Opening the gap also weakens the density response, because G exceeds Δ.

These arguments show that large edge shifts are compatible with small density changes. They do not prove that δF_ia must be small for every pair of functionals; that has to be computed.

**What happens in the molecule**

For the highest occupied level of the joined molecule, the diagonal element of δF is −1.147 eV. Diagonalizing with the full δF, still built from the PBE density, gives −1.115 eV. The occupied-empty part alone gives −0.003 eV. The edge shift is thus almost wholly a diagonal-block effect.

The first-order formula for M gives 0.00134 e nm for the full strength of δF, where e nm means one electron moved by one nanometre. A finite difference of diagonalized operators gives the same slope. Diagonalizing with the full δF gives 0.00069 e nm, about half the linear estimate. In the two-orbital model, opening the gap weakens the response. Here M sums many terms of either sign, and the effect of the gap has not been separated from other higher-order effects, so the reduction cannot be assigned to it. With the occupied-empty part removed, M vanishes to rounding error.

When the density is then allowed to respond to itself, M falls to −0.00001 e nm. As a layer step this is

18.1 × (−0.00001) / 0.1277 eV = −0.001 eV.

The one-shot value would have given about 0.10 eV. A self-consistent value so close to zero is not converged in the basis: with diffuse functions added (6-31+G*), M is −0.0014 e nm, a step of −0.20 eV, more than a quarter of the offset change found below. Electrostatic repulsion opposes charge transfer, so a reduction is natural. The nearly complete cancellation is a result for this molecule in this basis, not a law. M also includes the outer hydrogens and hydroxyl groups, so it does not isolate the junction. A numerical Poisson solution for the layer and its mirror image also finds a step of about −0.002 eV. With so small a signal, this confirms the absence of a large step in 6-31G* rather than the prefactor, which rests on the derivation above.

The densities are not identical. Half the integral of |δn| is 0.214 electron out of 98 (0.28 in 6-31+G*). If all of this charge had moved 0.2 nm to one side, the unscreened step would have been 21.4 × 0.283 eV, about 6 eV. What keeps the layer step small is the cancellation in the first moment.

Another measure of change is the number of electrons promoted out of the PBE occupied space, 0.0067. It is much smaller than 0.214 because promotion is quadratic in the mixing amplitudes, as sin²θ is in the two-orbital bond, while the density change is linear in them. A tiny promoted fraction therefore does not by itself guarantee a tiny potential change.

**Putting the offset together**

With ball averages, the lineup is 4.473 eV in PBE and 4.404 eV in PBE0, so δL = −0.069 eV. The edge terms change by −1.052 eV on the silicon side and −1.891 eV on the oxide side. Hence

δΔE = −1.052 + 1.891 − 0.069 eV = 0.77 eV.

With potentials at the nuclei, the same sum reads

δΔE = −1.355 + 1.969 + 0.141 eV = 0.755 eV.

The lineup change has even reversed its sign, yet the offset change is nearly the same. The size of "the electrostatic lineup change" thus depends partly on what is called the local potential.

That dependence can be largely removed by measuring the fragment levels from vacuum. The highest occupied level falls by 1.086 eV in trisilane and by 1.882 eV in Si(OH)4. These shifts alone would change the offset by 1.882 − 1.086 = 0.796 eV. The remainder is what joining the fragments adds: 0.769 − 0.796 = −0.03 eV with ball averages and 0.755 − 0.796 = −0.04 eV with nuclear potentials. Both conventions agree that the junction itself contributes little. The digits are not converged in the basis. In 6-31+G* the two levels fall by 1.06 and 1.75 eV, a difference of 0.69 eV, the ball-averaged δL is −0.12 eV, the two sums are 0.71 and 0.70 eV, and the remainders are +0.02 and +0.01 eV.

The offset can also be read directly from the joined molecule. Its occupied space is divided into orbitals lying mostly on the silicon side and orbitals lying mostly on the oxide side, the bridging oxygen being counted as oxide. The highest level within each part is then taken. This gives −0.054 eV in PBE and 0.693 eV in PBE0, a change of 0.747 eV. The fragment sums for the offset itself, 0.069 and 0.838 eV, are higher by 0.12 and 0.15 eV. Most of that error is common to both functionals and cancels in the change.

The causal claim can be examined more sharply. Keep the PBE density and PBE occupied space, and merely evaluate the PBE0 operator in them. The offset already changes by 0.886 eV. Nothing has moved in space, so the lineup change is exactly zero. Letting the orbitals and density relax then takes back 0.14 eV. This joint relaxation is a correction of about a fifth of the final change, with the opposite sign. In 6-31+G* the frozen change is 0.95 eV and relaxation takes back 0.25 eV, about a third of the final 0.70 eV.

In the direct reading, the two local valence tops even change order between the functionals. The PBE offset is so close to zero, however, that its sign depends on the method and the basis: the fragment sum makes it positive, and in 6-31+G* the direct offsets are 0.35 and 1.05 eV, with no change of order. A change of order needs no charge transfer, because both levels are full: exchanging the order of two occupied levels leaves the density alone.

Why does the oxide edge fall further? A possible reason is that its top orbitals are built from compact oxygen lone pairs, where exact exchange may bind an electron much more strongly than the semilocal potential does. The small molecules fit this reading, with shifts of −2.10 eV in H2O and −1.37 eV in SiH4, but the exchange terms were not computed separately, so it remains a conjecture.

The lowest empty level of trisilane moves the other way in this basis. The molecule's gap grows from 6.262 to 8.128 eV, by 1.87 eV. Since its highest occupied level falls by 1.09 eV, its lowest empty level rises by 0.78 eV. The two edges of a material need not shift together, so a conduction offset needs its own calculation. In PBE0 the lowest empty level of trisilane lies 0.27 eV above vacuum, where its position depends on the finite basis; in 6-31+G* it lies 0.08 eV below vacuum and its rise is 0.68 eV. It is a poor guide to a bulk conduction edge, so no conduction offset is drawn from it.

**How far this reaches towards a real interface**

A thermal oxide on silicon has a valence offset of roughly 4 eV, and silicon has a gap of roughly 1.1 eV. The model's offsets, near zero and 0.7 eV, and its silicon-side gap of 6 to 8 eV are far from these. Three silicon atoms do not form a valence band, and the finite basis affects the oxygen levels. The absolute offsets should not be used for a device. What carries over is the separation of mechanisms; the amounts must be recomputed for extended solids.

The sensitivity to size is visible. From SiH4 to trisilane the occupied-level shift weakens by 0.29 eV, and from H2O to Si(OH)4 by 0.22 eV. Neither series is long enough to extrapolate. For the pair SiH4 and H2O, the larger def2-TZVP basis lowers the offset change by 0.16 eV from 0.72 eV, about a fifth. The 0.75 eV found here is thus only a rough guide to larger systems, and these few comparisons do not bound its error.

Real devices also carry fields and trapped charge. A field of 1 MV/cm drops 0.035 eV between the averaging centres, half the size of the ball-averaged lineup change. If the same field is imposed in both calculations, this direct drop cancels in their difference. Charge trapping is more serious when the functionals fill the traps differently. One electron per 100 nm², or 10¹² per cm², moved by 0.2 nm gives an unscreened step of

18.1 × 0.01 × 0.2 eV = 0.036 eV.

The step grows in proportion to both the density and the distance. Over 2 nm of oxide it would be 0.36 eV before dielectric screening, about half the offset change found here.

This marks where the explanation fails. If one functional places an empty interface state below an occupied level and the other does not, electrons cross from one to the other. The occupied space then changes abruptly, and the small-mixing argument no longer applies. A semilocal functional, with its smaller gaps, is the more exposed of the two. A different failure arises if each functional is given its own relaxed geometry: the nuclei then move as well, and δn no longer fixes δL by itself. The geometry was held fixed here, so that effect is not included.

Within these conditions, a lineup from a semilocal calculation can reasonably be combined with edge terms from a hybrid one. Both must use the same structure and the same definition of v, and the change of the lineup under that definition must be small beside the difference between the two edge-term changes, and within the error allowed for the offset. A small first moment alone does not ensure this, since the local potentials can also respond to balanced changes around the atoms. For this molecule, replacing the PBE0 lineup by the PBE one changes the offset by 0.07 eV with ball averages (0.12 eV in 6-31+G*) and by 0.14 eV with nuclear potentials. Keeping the PBE edge terms instead would miss about 0.84 or 0.61 eV. The numerical output below lists the values for both conventions.

Numbers as computed

```
Input bonds Si-O, Si-Si, Si-H, O-H: 0.161, 0.235, 0.148, 0.096 nm
Input bridge angle: 144 deg; averaging radius: 0.22 nm
Joined molecule: 18 atoms, 98 electrons, 148 basis functions
PBE HOMO of trisilane: -6.772 eV
PBE HOMO of Si(OH)4: -5.965 eV
PBE HOMO-LUMO gap of trisilane: 6.262 eV
PBE lineup, ball average: 4.473 eV
PBE offset from fragments + lineup (ball): 0.069 eV
PBE offset, direct in joined molecule: -0.054 eV
PBE0 HOMO of trisilane: -7.858 eV
PBE0 HOMO of Si(OH)4: -7.847 eV
PBE0 HOMO-LUMO gap of trisilane: 8.128 eV
PBE0 lineup, ball average: 4.404 eV
PBE0 offset from fragments + lineup (ball): 0.838 eV
PBE0 offset, direct in joined molecule: 0.693 eV
Changes below are PBE0 minus PBE
Lineup change (ball): -0.069 eV
Silicon edge-term change (ball): -1.052 eV
Oxide edge-term change (ball): -1.891 eV
Offset change from the sum (ball): 0.769 eV
Lineup change (nucleus): 0.141 eV
Silicon edge-term change (nucleus): -1.355 eV
Oxide edge-term change (nucleus): -1.969 eV
Offset change from the sum (nucleus): 0.755 eV
Offset change, direct: 0.747 eV
Offset change, PBE0 operator on frozen PBE density: 0.886 eV
Half the integral of |density change|: 0.2141 electrons
Electrons promoted out of PBE occupied space: 0.0067 electrons
HOMO first-order shift, diagonal of dF: -1.147 eV
HOMO shift slope, finite difference: -1.147 eV
HOMO shift, full one-shot dF: -1.115 eV
HOMO shift, occupied-empty part only: -0.003 eV
Moment slope, first-order formula: 0.00134 e nm
Moment slope, finite difference: 0.00134 e nm
Moment change, full one-shot dF: 0.00069 e nm
Moment change, block-diagonal dF: -1.5e-15 e nm
Moment change, self-consistent: -0.00001 e nm
Area per Si(111) surface bond: 0.1277 nm2
Layer step, Fourier Poisson solution: -0.0018 eV
Layer step, first moment on same grid: -0.0017 eV
Layer step, analytic moment, unscreened: -0.0014 eV
Layer step divided by permittivity 2.1 (rough): -0.0007 eV
Step if 0.01 electron per bond moves 0.2 nm: 0.283 eV
HOMO change SiH4 (small-cluster limit): -1.374 eV
HOMO change trisilane: -1.086 eV
HOMO change H2O (small-cluster limit): -2.098 eV
HOMO change Si(OH)4: -1.882 eV
Basis effect on SiH4-H2O offset change (def2-TZVP): -0.158 eV
Drop of 1 MV/cm between the averaging centres: 0.035 eV
Thermal energy at 300 K: 0.0259 eV
```
